**Entropy thresholds of a biased tunnel junction**

**Problem.** A model metal–insulator–metal junction is held at bias V = 20 mV, with both leads at T = 300 K. Electrons tunnel one at a time, as independent Poisson events with constant rates w₊ along the bias and w₋ against it. The rates obey local detailed balance, w₊/w₋ = exp(eV/kBT), with e > 0. Let n(t) be the number of forward minus backward events, with n(0) = 0. A forward event releases the heat eV into the leads and a backward event removes it. The junction itself is in a steady state, so the total entropy production is S = n eV/T.

Counting stops when S first reaches or passes S₊ = σ₊kB or −S₋ = −σ₋kB, where σ₊ = 2 and σ₋ = 1. Find

(a) the probability P₊ of stopping at the upper threshold, and its value for continuous paths with the same thresholds;
(b) the probability that S ever reaches or passes −S₋ if counting never stops;
(c) the mean infimum of S over all t ≥ 0.

**Result.** Put a = eV/(kBT), and let N₊ and N₋ be the smallest integers with N₊a ≥ σ₊ and N₋a ≥ σ₋. Then

P₊ = [exp(aN₋) − 1] / [exp(aN₋) − exp(−aN₊)],
P(inf S ≤ −S₋) = exp(−aN₋) ≤ exp(−σ₋),
⟨inf S⟩ = −kB a/(exp(a) − 1) > −kB.

**Numbers.** One event changes S by eV/T = 1.07 × 10⁻²³ J/K in magnitude, so a = 0.774. Hence N₊ = 3 and N₋ = 2. The walk stops at S = 2.32 kB or S = −1.55 kB, beyond both thresholds.

(a) P₊ = 0.804. Continuous paths stop exactly at the thresholds, so σ₊ and σ₋ replace aN₊ and aN₋, which gives 0.665. Here the overshoot raises P₊.

(b) P(inf S ≤ −S₋) = 0.213, below the bound exp(−σ₋) = 0.368.

(c) ⟨inf S⟩ = −0.663 kB = −9.15 × 10⁻²⁴ J/K.

**Proof.**

*Martingale.* The next event is forward with probability p = w₊/(w₊ + w₋) = 1/(1 + exp(−a)) and backward with probability q = p exp(−a). Given the past, the event multiplies exp(−S/kB) = exp(−an) by the mean factor

p exp(−a) + q exp(a) = q + p = 1.

Thus exp(−S/kB) is a martingale in the number of events.

*Stopping.* From any n between −N₋ and N₊, a run of N₊ + N₋ − 1 forward events reaches N₊. Each successive block of that many events is such a run with the same positive probability, so stopping occurs with probability 1. Until then n stays within [−N₋, N₊] and the martingale is bounded. The optional stopping theorem therefore gives

P₊ exp(−aN₊) + (1 − P₊) exp(aN₋) = 1,

and solving for P₊ yields the stated formula.

*Infimum.* The probability of reaching −N₋ before N₊ is

1 − P₊ = [1 − exp(−aN₊)] / [exp(aN₋) − exp(−aN₊)].

As N₊ → ∞ with N₋ fixed, these events increase to the event that −N₋ is ever reached, and the probability tends to exp(−aN₋). Since aN₋ ≥ σ₋, the bound follows.

The same limit holds for every integer N ≥ 1 in place of N₋. Summing the tail probabilities of −inf n gives

⟨−inf n⟩ = Σ_{N≥1} exp(−aN) = 1/(exp(a) − 1).

Multiplication by −eV/T = −a kB gives ⟨inf S⟩. It exceeds −kB because exp(a) > 1 + a for a > 0.